# Becke's multicentre Poisson solver: radial equations and the monopole boundary value

## A charge centred on the origin

Take a Gaussian charge $Q$ centred on the origin, in Hartree atomic units:

$$\rho(r)=Q\left(\frac{\alpha}{\pi}\right)^{3/2}e^{-\alpha r^2},\qquad \nabla^2V=-4\pi\rho,\qquad V\to0\ \text{at infinity}.$$

A positive charge gives a positive potential. For a spherical function $\nabla^2V=(rV)''/r$, so $u=rV$ obeys $u''=-4\pi r\rho$. Try $u=Q\,\mathrm{erf}(\sqrt\alpha\,r)$. Its derivatives are

$$u'=2Q\sqrt{\frac{\alpha}{\pi}}\,e^{-\alpha r^2},\qquad u''=-\frac{4Q\alpha^{3/2}}{\sqrt\pi}\,r\,e^{-\alpha r^2}=-4\pi r\rho .$$

The equation holds, $u(0)=0$, and $V=u/r$ vanishes at infinity. But $u$ itself tends to $Q$. The potential goes to zero while the function that is solved for does not, because it has been multiplied by $r$ and the potential falls as $Q/r$.

With the normalized harmonic $Y_{00}=1/\sqrt{4\pi}$ one writes $V=U_{00}Y_{00}/r$. Then $U_{00}=\sqrt{4\pi}\,u$, and the value at infinity is $\sqrt{4\pi}\,Q$. With several centres, each centre has a boundary value of this kind, set by its own share of the charge.

## Dividing the charge between centres

Let $\rho$ be smooth, bounded and decaying faster than any power of distance. Choose weights with $\sum_Aw_A=1$ at every point and set $\rho_A=w_A\rho$. If $V_A$ is the potential of $\rho_A$, then $\nabla^2\sum_AV_A=-4\pi\sum_A\rho_A=-4\pi\rho$, so $V=\sum_AV_A$. The division is a device of calculation; the sum does not depend on it.

For two centres a distance $R$ apart, Becke's weights are built from

$$\mu=\frac{r_A-r_B}{R},\qquad p(\mu)=\frac{3\mu-\mu^3}{2},\qquad f=p(p(p(\mu))),$$

$$w_A=\frac{1-f}{2},\qquad w_B=\frac{1+f}{2},$$

where $r_A$ and $r_B$ are distances from the centres. The weights add to one. At A, $\mu=-1$ and $p(-1)=-1$, so $w_A=1$; at B, $w_A=0$.

The distance $r_A$ has a kink at A, which the iteration suppresses. Putting $\mu=-1+\epsilon$ gives $p=-1+\tfrac32\epsilon^2-\tfrac12\epsilon^3$. Each application doubles the order of the departure from $-1$, so after three applications $1-w_A$ is of order $\epsilon^8$. The cell density therefore stays smooth enough at the centres for what follows.

About centre A, let $r$ be the distance from A and $Y_{lm}$ the real orthonormal harmonics. Define

$$\rho_{lm}(r)=\int Y_{lm}\rho_A\,d\Omega,\qquad U_{lm}(r)=r\int Y_{lm}V_A\,d\Omega ,$$

so that $V_A=\sum_{lm}U_{lm}Y_{lm}/r$. The charge in the cell is

$$q_A=\int_0^\infty r^2dr\int\rho_A\,d\Omega=\sqrt{4\pi}\int_0^\infty r^2\rho_{00}\,dr, \tag{1}$$

because $\int\rho_A\,d\Omega=\rho_{00}/Y_{00}$. The result to be derived, in two ways, is

$$U_{lm}''-\frac{l(l+1)}{r^2}U_{lm}=-4\pi r\rho_{lm}, \tag{2}$$

$$U_{lm}(0)=0,\qquad U_{lm}(\infty)=\begin{cases}\sqrt{4\pi}\,q_A,&l=0,\\0,&l>0.\end{cases} \tag{3}$$

## First derivation: from the differential equation

In spherical coordinates

$$\nabla^2V_A=\frac1r\frac{\partial^2(rV_A)}{\partial r^2}+\frac{1}{r^2}\Lambda V_A,\qquad \Lambda Y_{lm}=-l(l+1)Y_{lm},$$

where $\Lambda$ is the angular part of the Laplacian. Multiply Poisson's equation by $Y_{lm}$ and integrate over angles. The first term gives $U_{lm}''/r$. In the second, two integrations by parts on the closed sphere move $\Lambda$ onto $Y_{lm}$ without boundary terms, giving $-l(l+1)U_{lm}/r^3$. The right side is $-4\pi\rho_{lm}$. Multiplication by $r$ gives equation (2).

Now for the boundary values. The potential of a bounded, localized charge is finite with a finite gradient, so $U_{lm}(0)=0$ and $U_{lm}'$ is bounded near the origin. At infinity we know that $V_A\to0$, which says $U_{lm}/r\to0$. This is weaker than equation (3), and the rest must come from the equation itself.

Drop the indices and multiply equation (2) by $r^{l+1}$. The left side is a total derivative:

$$\frac{d}{dr}\left[r^{l+1}U'-(l+1)r^lU\right]=r^{l+1}U''-l(l+1)r^{l-1}U,$$

since the two terms in $(l+1)r^lU'$ cancel. The bracket vanishes at the origin. Integrating from there,

$$r^{l+1}U'-(l+1)r^lU=-4\pi M(r),\qquad M(r)=\int_0^rs^{l+2}\rho_{lm}(s)\,ds .$$

Division by $r^{2l+2}$ turns the left side into another derivative:

$$\frac{d}{dr}\left(\frac{U}{r^{l+1}}\right)=-4\pi\frac{M(r)}{r^{2l+2}} .$$

Because $U/r\to0$, also $U/r^{l+1}\to0$ for every $l\ge0$. Integrating from $r$ to infinity,

$$U(r)=4\pi r^{l+1}\int_r^\infty\frac{M(s)}{s^{2l+2}}\,ds . \tag{4}$$

Far out, $M$ approaches a constant $M_\infty$, and the integral approaches $M_\infty r^{-2l-1}/(2l+1)$. Hence

$$U(r)\to\frac{4\pi M_\infty}{2l+1}\,r^{-l}. \tag{5}$$

For $l>0$ this vanishes. For $l=0$ it is the constant $4\pi\int_0^\infty s^2\rho_{00}\,ds$, which by equation (1) equals $\sqrt{4\pi}\,q_A$. This proves equation (3).

The monopole value is thus a consequence of the equation, not an extra choice. Two solutions for $l=0$ differ by $a+br$; the condition at the origin removes $a$, and boundedness removes $b$. On the infinite interval, no solution exists with any other finite end value.

## Second derivation: from the Coulomb integral

Start instead from the potential as a superposition of point-charge potentials,

$$V_A(\mathbf r)=\int\frac{\rho_A(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .$$

Let $\gamma$ be the angle between $\mathbf r$ and $\mathbf r'$, and $r_<$, $r_>$ the smaller and larger of $r,r'$. The generating function of the Legendre polynomials gives

$$\frac{1}{|\mathbf r-\mathbf r'|}=\sum_{l}\frac{r_<^l}{r_>^{l+1}}P_l(\cos\gamma),\qquad r\neq r' .$$

To separate the angles, consider $K=\sum_mY_{lm}(\mathbf n)Y_{lm}(\mathbf n')$. A rotation mixes the harmonics of one $l$ by an orthogonal matrix, so $K$ is unchanged when both directions rotate together, and depends on $\gamma$ alone. As a function of $\mathbf n$ it is a harmonic of order $l$, regular on the sphere, so $K=cP_l(\cos\gamma)$. Setting $\mathbf n=\mathbf n'$ and integrating over all directions gives $2l+1$ on the left and $4\pi c$ on the right. Therefore

$$P_l(\cos\gamma)=\frac{4\pi}{2l+1}\sum_mY_{lm}(\mathbf n)Y_{lm}(\mathbf n').$$

Insert this in the integral, do the angular integral over $\mathbf r'$, and read off the coefficient of $Y_{lm}/r$:

$$U_{lm}(r)=\frac{4\pi}{2l+1}\left[r^{-l}I(r)+r^{l+1}J(r)\right], \tag{6}$$

$$I=\int_0^rs^{l+2}\rho_{lm}\,ds,\qquad J=\int_r^\infty s^{1-l}\rho_{lm}\,ds .$$

The first term comes from charge inside radius $r$, the second from charge outside.

To recover equation (2), use $I'=r^{l+2}\rho_{lm}$ and $J'=-r^{1-l}\rho_{lm}$. In the first derivative the two terms $\pm r^2\rho_{lm}$ cancel:

$$U_{lm}'=\frac{4\pi}{2l+1}\left[-l\,r^{-l-1}I+(l+1)r^lJ\right].$$

Differentiating again,

$$U_{lm}''=\frac{4\pi}{2l+1}\left[l(l+1)\left(r^{-l-2}I+r^{l-1}J\right)-(2l+1)r\rho_{lm}\right].$$

The first group is $l(l+1)U_{lm}/r^2$ and the last term is $-4\pi r\rho_{lm}$, as required.

The boundary values follow from the same formula. Near the origin $\rho_{lm}$ is bounded, so $r^{-l}I$ is at most of order $r^3$. The product $r^{l+1}J$ also vanishes: $J$ is finite for $l<2$, grows no faster than a logarithm for $l=2$, and no faster than $r^{2-l}$ for $l>2$. At large $r$, every $s$ in $J$ exceeds $r$, so $r^{l+1}s^{1-l}\le s^2$ and

$$|r^{l+1}J|\le\int_r^\infty s^2|\rho_{lm}|\,ds\to0 .$$

What remains is $4\pi r^{-l}I(\infty)/(2l+1)$, the same tail as equation (5).

The two solutions are also the same at finite $r$. Since $M=I$, integrating equation (4) by parts gives

$$\int_r^\infty\frac{M}{s^{2l+2}}ds=\frac{1}{2l+1}\left[\frac{M(r)}{r^{2l+1}}+\int_r^\infty s^{1-l}\rho_{lm}\,ds\right],$$

and multiplication by $4\pi r^{l+1}$ reproduces equation (6).

## What each derivation assumes

The first uses a local equation and two separate pieces of boundary information: regularity at the centre and decay at infinity. The second puts open space into the kernel $1/|\mathbf r-\mathbf r'|$, and needs no boundary condition afterwards. In return it is tied to that kernel.

The difference shows when the outer boundary moves to a finite radius $L$ that encloses the cell charge. The differential equation still applies, and $U_{00}(L)=0$ is then a legitimate condition: it describes a grounded sphere. For $l=0$ a multiple of $r$ may be added to the open-space solution, so

$$U_{00}^{\text{ground}}=U_{00}-\sqrt{4\pi}\,q_A\frac rL,\qquad V_A^{\text{ground}}=V_A-\frac{q_A}{L}, \tag{7}$$

with the change shown for the monopole part alone. The shift is uniform inside the sphere and disappears as $L$ grows. If all centres use the same $L$, these shifts add to $-Q/L$ where the spheres overlap, so they cancel for a neutral system even though the separate cells are charged. For $l>0$, a zero value at $L$ subtracts $U_{lm}(L)(r/L)^{l+1}$, which by equation (5) falls as $L^{-2l-1}$ at fixed $r$.

In both derivations the finite monopole value needs a localized charge. A coefficient $\rho_{00}$ falling as slowly as $r^{-3}$ makes the integral in equation (1) diverge. The potential can still exist and obey equation (2), but $U_{00}$ then grows without limit.

The point-charge limit shows where the angular expansion becomes poor. As $\alpha\to\infty$ the Gaussian becomes a point charge at $\mathbf c$, a distance $d_A$ from A, and $V_A$ tends to $w_A(\mathbf c)Q/|\mathbf r-\mathbf c|$. Its terms have size $(r_</r_>)^l/r_>$, with $r_>$ the larger of $r$ and $d_A$. In the direction of the charge they stop decaying with $l$ as $r\to d_A$. Compact charge away from every centre is thus expensive, which is a reason to place centres at nuclei, where molecular densities are sharply peaked.

## A finite interval for the radial equation

To place infinity on the mesh, set

$$r=b\,\frac{1+x}{1-x},\qquad -1\le x\le1,$$

with $b$ a length. Since $r+b=2b/(1-x)$ and $x=(r-b)/(r+b)$,

$$\frac{dx}{dr}=\frac{2b}{(r+b)^2}=\frac{(1-x)^2}{2b},\qquad \frac{d^2x}{dr^2}=-\frac{4b}{(r+b)^3}=-\frac{(1-x)^3}{2b^2}.$$

The chain rule gives $U''=(dx/dr)^2U_{xx}+(d^2x/dr^2)U_x$. Divide equation (2) by $(dx/dr)^2=(1-x)^4/(4b^2)$. The ratio multiplying $U_x$ is $-2/(1-x)$, and $r^2(dx/dr)^2=(1-x^2)^2/4$. Thus

$$U_{xx}-\frac{2}{1-x}U_x-\frac{4l(l+1)}{(1-x^2)^2}U=-\frac{16\pi b^2r\rho_{lm}}{(1-x)^4}. \tag{8}$$

Represent $U$ by the polynomial of degree $N$ through its values at $x_j=\cos(\pi j/N)$. Its derivatives at the nodes are linear combinations of those values. Imposing equation (8) at the $N-1$ interior nodes, and equation (3) at the two ends, gives one linear system for each $l,m$. The known value at $x=1$ moves to the right side; for $l=0$ this is where $\sqrt{4\pi}\,q_A$ enters.

## The off-centre Gaussian

Place A and B at $z=-1$ and $z=1$ bohr. Put a unit charge with $\alpha=1$ bohr$^{-2}$ at $(0.4,0,0.3)$ bohr, off both centres and off their axis. These are round model values. A single Gaussian needs no partition; it is chosen because its potential is known. Shifting the opening solution to the new centre gives

$$V(\mathbf r)=\frac{\mathrm{erf}(\sqrt\alpha\,d)}{d},\qquad d=|\mathbf r-\mathbf c| .$$

Reflection in $y$ leaves the charge and both weights unchanged, so harmonics containing $\sin m\phi$ drop out. The calculation uses $b=1$ bohr, $N=80$ and $l\le24$, with the angular integrals done on $48\times56$ directions.

The cell charges are $q_A=0.3513661$ and $q_B=0.6486339$, in units of $e$. The larger share belongs to B, the nearer centre. A separate sum over a Cartesian grid gives the same digits. The boundary values are

$$U_{00}^A(\infty)=3.544908\times0.3513661=1.24556,$$

$$U_{00}^B(\infty)=3.544908\times0.6486339=2.29935 .$$

The monopole function of A is 1.001038 at $r=1$ bohr, 1.235014 at 2 bohr and 1.245560 at 4 bohr: it levels off once the charge is enclosed. The function $U_{10}$ behaves differently. It is 0.113049 at 4 bohr and 0.045220 at 10 bohr, and $rU_{10}$ is 0.4522 at both radii, the $r^{-1}$ tail of equation (5).

This tail is a dipole. With $Y_{10}=\sqrt{3/4\pi}\cos\theta$, the cell's dipole along $z$ about A is $\sqrt{3/4\pi}\times0.4522=0.2209\ e\,$bohr. At $(0,0,20)$ bohr, which is 21 bohr from A, monopole and dipole give

$$\frac{0.35137}{21}+\frac{0.2209}{21^2}=0.016732+0.000501=0.017233\ \text{hartree}/e,$$

against the computed $V_A=0.017232$.

At the centre of the Gaussian the two parts add to

$$V_A+V_B=0.3503084+0.7780708=1.1283792\ \text{hartree}/e,$$

which agrees with the limit $2\sqrt{\alpha/\pi}$ of the closed form. At the midpoint between the centres, $0.3987715+0.6422283=1.0409998$, again the closed-form value to the digits shown. Neither $V_A$ nor $V_B$ alone has the symmetry of the Gaussian's potential; their sum restores it.

The self-energy tests the potential weighted by the charge. In closed form,

$$E=\frac12\int\rho V\,d^3r=2\pi\left(\frac\alpha\pi\right)^{3/2}\int_0^\infty r\,e^{-\alpha r^2}\mathrm{erf}(\sqrt\alpha\,r)\,dr .$$

Integrating by parts, the boundary term vanishes and the integral becomes $\frac{1}{2\alpha}\,2\sqrt{\alpha/\pi}\int_0^\infty e^{-2\alpha r^2}dr=1/(2\sqrt2\,\alpha)$. Hence $E=\sqrt{\alpha/2\pi}=0.39894228$ hartree, and the two-centre calculation gives the same eight decimals.

## Convergence and the wrong boundary value

The errors below are the largest absolute departures from the closed form over 6859 points around the charge. With 80 radial intervals held fixed, the error falls from 0.32 hartree$/e$ with $l=0$ alone to $2.3\times10^{-4}$ at $l\le8$ and $2.1\times10^{-9}$ at $l\le24$. Monopoles alone give the leading far field, $Q/r$, but a poor near field. With $l\le24$ held fixed, 20, 40 and 80 radial intervals give $4.9\times10^{-4}$, $4.0\times10^{-6}$ and $2.1\times10^{-9}$. The last figure does not measure the radial error: cutting the expansion at $l=24$ by itself leaves about $3\times10^{-9}$ hartree$/e$ on the axis just beyond B. These figures belong to this smooth charge; a sharper one away from the centres needs more harmonics, as the point-charge limit shows.

If both monopole values at infinity are set to zero on the 80-interval mesh, the error becomes $1.4\times10^{-2}$ hartree$/e$. The linear system still returns an answer, although the continuous problem has none. The polynomial meets the false end value by a departure in $U$ that is largest far out and moves outward as the mesh is refined. At a fixed nonzero distance from the centres the error in the potential shrinks, but only roughly as $1/N$, while the far potential stays wrong on any given mesh. At the centres themselves it does not shrink. There the potential is set by the slope of $U$, and small oscillations of the polynomial leave an error of several tenths of a hartree$/e$. The figure above misses this because none of the sample points lies closer than 0.22 bohr to a centre. A wrong end value thus shows as slow convergence away from the centres and as no convergence at them.

On a finite sphere the same condition does have a meaning. For cell A with $L=12$ bohr, equation (7) predicts a shift of $-0.3513661/12=-0.0292805$ hartree$/e$, and the separate finite-sphere solution shows that shift. If the condition at $L$ is instead $U_{00}'(L)=0$, the slope of a solution that has levelled off, the solver finds $U_{00}(L)=1.245561$ without being told the charge. This tests the claim that the equation and boundedness fix the monopole value. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
INPUTS
centres A, B on z axis: -1.0, 1.0 bohr
Gaussian centre (x,y,z): [0.4 0.  0.3] bohr
Gaussian exponent 1.0 bohr^-2, charge 1.0 e
map scale b 1.0 bohr, radial intervals 80
lmax 24, angular grid 48 x 56 points
CELL CHARGES AND BOUNDARY VALUES
q_A: 0.3513661 e; Cartesian sum 0.3513661 e; U_00(inf) = 1.245561 e
q_B: 0.6486339 e; Cartesian sum 0.6486339 e; U_00(inf) = 2.299347 e
q_A + q_B: 1.00000000 e
zero-slope sphere, L = 12 bohr: U_00(L) for A = 1.245561 e
grounded sphere: mean shift of V_A -0.0292805 hartree/e
   predicted -q_A/L = -0.0292805 hartree/e
RADIAL FUNCTIONS OF CENTRE A (r in bohr, rho_00 in e/bohr^3, U in e)
r   0.5  rho_00 1.040e-01  U_00 0.580497  U_10 0.085167
r   1.0  rho_00 8.271e-02  U_00 1.001038  U_10 0.222550
r   2.0  rho_00 5.557e-03  U_00 1.235014  U_10 0.217869
r   4.0  rho_00 2.179e-07  U_00 1.245560  U_10 0.113049
r  10.0  rho_00 2.775e-39  U_00 1.245561  U_10 0.045220
POTENTIAL (hartree/e): V_A, V_B, sum, closed form, error
(0.4,0.0,0.3) bohr: 0.3503084 0.7780708 1.1283792 1.1283792 -1.1e-10
(0.0,0.0,0.0) bohr: 0.3987715 0.6422283 1.0409998 1.0409998 -1.6e-11
(3.0,0.0,0.0) bohr: 0.1371706 0.2448278 0.3819984 0.3819984 3.3e-11
(0.0,0.0,20.0) bohr: 0.0172323 0.0335187 0.0507510 0.0507510 2.9e-13
ERRORS: largest over 6859 grid points, hartree/e
lmax  0: 3.20e-01
lmax  2: 3.09e-02
lmax  4: 5.38e-03
lmax  8: 2.29e-04
lmax 12: 1.18e-05
lmax 16: 6.41e-07
lmax 20: 1.53e-08
lmax 24: 2.09e-09
radial intervals 20 (lmax 24): 4.88e-04
radial intervals 40 (lmax 24): 4.00e-06
radial intervals 80 (lmax 24): 2.09e-09
U_00(inf) wrongly set to zero, 80 intervals: 1.39e-02
solver against Green's function, largest error in U: 5.4e-10 e
self-energy: 0.39894228 hartree; closed form 0.39894228 hartree
```
